# Why Heavy-Light Coupling Deepens the Ground State of a Spherical Acceptor: test program

```python
"""Spherical acceptor: the ground state lies below the Rydberg of mass m0/gamma1.

Result under test, for 0 < |mu| < 1:
    H = p^2 [1 - mu*Lam(n)] - 2/r,   Lam(n) = (n.J)^2 - 5/4,   J = 3/2
has ground energy E < -1, although <Lam> = 0 in every s envelope.
Units: energy Ry* = Rydberg/(gamma1 eps^2), length a* = eps gamma1 a0.
n = p/|p|; mu = (4 gamma2 + 6 gamma3)/(5 gamma1); Lam = +1 heavy, -1 light.
Explicit trial state: 1s momentum function a(p) times (1 + t*Lam) spinor.
Small mu: E = -1 - (35/6 - pi^2/2) mu^2 + O(mu^4).
The reference energies come from the full multi-component Hamiltonian in
Gaussians times spherical harmonics, with angular integrals done numerically.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar
from scipy.special import (gamma, gammainc, lpmv, factorial, spherical_jn,
                           eval_genlaguerre)

# ---------- sphere quadrature, harmonics and spin matrices ----------
x_gl, w_gl = np.polynomial.legendre.leggauss(10)
phi_1d = 2 * np.pi * np.arange(20) / 20
cos_t = np.repeat(x_gl, 20)
phi = np.tile(phi_1d, 10)
weight = np.repeat(w_gl, 20) * 2 * np.pi / 20
sin_t = np.sqrt(1 - cos_t**2)
n_vec = np.array([sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t])


def harmonics(L):
    columns = []
    for m in range(-L, L + 1):
        k = abs(m)
        norm = np.sqrt((2*L + 1) / (4*np.pi) * factorial(L - k) / factorial(L + k))
        y = norm * lpmv(k, L, cos_t) * np.exp(1j * k * phi)
        columns.append(y if m >= 0 else (-1)**k * y.conj())
    return np.array(columns).T


Y = {L: harmonics(L) for L in range(5)}


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    raise_op = np.diag(np.sqrt(j*(j + 1) - m[1:]*(m[1:] + 1)), 1).astype(complex)
    lower_op = raise_op.conj().T
    return np.array([(raise_op + lower_op)/2, (raise_op - lower_op)/2j, np.diag(m)])


J = spin_matrices(1.5)
one4 = np.eye(4)
nJ = np.einsum('cp,cij->pij', n_vec, J)
Lam = nJ @ nJ - 1.25 * one4
unit4 = np.broadcast_to(one4, Lam.shape)

# ---------- radial Gaussians r^L exp(-a r^2), orthonormalised ----------
expo = np.geomspace(0.01, 3000.0, 16)
n_rad = len(expo)


def raw_momentum(L, M, k):
    s = 1/(4*expo[:, None]) + 1/(4*expo[None, :])
    q = (L + M + k + 3) / 2
    return 0.5 * gamma(q) / s**q


def raw_position(L, k):
    s = expo[:, None] + expo[None, :]
    q = (2*L + k + 3) / 2
    return 0.5 * gamma(q) / s**q


norm_p = {L: np.diag(raw_momentum(L, L, 0))**-0.5 for L in range(5)}
norm_r = {L: np.diag(raw_position(L, 0))**-0.5 for L in range(5)}
ortho = {}
for L in range(5):
    overlap_p = norm_p[L][:, None] * raw_momentum(L, L, 0) * norm_p[L]
    overlap_r = norm_r[L][:, None] * raw_position(L, 0) * norm_r[L]
    assert np.allclose(overlap_p, overlap_r, atol=1e-11)   # Parseval
    ortho[L] = np.linalg.inv(np.linalg.cholesky(overlap_p))


def p_power(k):
    def radial(L, M):
        raw = norm_p[L][:, None] * raw_momentum(L, M, k) * norm_p[M]
        return ortho[L] @ raw @ ortho[M].T
    return radial


def coulomb(L, M):
    if L != M:
        return np.zeros((n_rad, n_rad))
    raw = norm_r[L][:, None] * raw_position(L, -1) * norm_r[L]
    return -2 * ortho[L] @ raw @ ortho[L].T


def identity_radial(L, M):
    return np.eye(n_rad) if L == M else np.zeros((n_rad, n_rad))


def angular(L, M, op):
    block = np.einsum('p,pa,pij,pb->aibj', weight, Y[L].conj(), op, Y[M],
                      optimize=True)
    return block.reshape((2*L + 1)*op.shape[1], (2*M + 1)*op.shape[1])


def assemble(Ls, op, radial):
    return np.block([[np.kron(angular(L, M, op), radial(L, M)) for M in Ls]
                     for L in Ls])


def lowest(H, count=1):
    return eigh(H, subset_by_index=[0, count - 1])


# ---------- angular facts: zero mean, unit square, s goes wholly to d ----------
mean_Lam = np.einsum('p,pij->ij', weight, Lam) / (4*np.pi)
assert np.abs(mean_Lam).max() < 1e-12
assert np.allclose(Lam @ Lam, unit4, atol=1e-12)
s_to_d = angular(2, 0, Lam)
assert np.allclose(s_to_d.conj().T @ s_to_d, one4, atol=1e-12)
D_block = s_to_d.conj().T @ angular(2, 2, Lam) @ s_to_d
assert np.abs(D_block).max() < 1e-12

# ---------- pieces of the explicit trial state ----------
a_1s = lambda p: np.sqrt(32/np.pi) / (1 + p*p)**2
norm_a = quad(lambda p: p**2 * a_1s(p)**2, 0, np.inf)[0]
kin_a = quad(lambda p: p**4 * a_1s(p)**2, 0, np.inf)[0]
assert abs(norm_a - 1) < 1e-8 and abs(kin_a - 1) < 1e-8
g_d = lambda r: 12 * gammainc(4, r) / r**3
for r in (0.5, 2.0, 5.0):
    direct = np.sqrt(2/np.pi) * quad(
        lambda p: p**2 * spherical_jn(2, p*r) * a_1s(p), 0, 200, limit=2000)[0]
    assert abs(direct - g_d(r)) < 1e-5        # cut-off tail of the integral
split_quad = lambda f: quad(f, 1e-6, 5)[0] + quad(f, 5, np.inf)[0]
norm_d = split_quad(lambda r: g_d(r)**2 * r**2)
inv_r_d = split_quad(lambda r: g_d(r)**2 * r)
inv_r_formula = 12 * (np.log(2) - 2/3)
assert abs(norm_d - 1) < 1e-6 and abs(inv_r_d - inv_r_formula) < 1e-6
v_d = 2 * inv_r_formula
E_d = 17 - 24*np.log(2)
assert abs(E_d - (kin_a - 2*inv_r_d)) < 1e-5


def two_state(mu):
    return (E_d - 1)/2 - np.sqrt(((E_d + 1)/2)**2 + mu**2)


def scaled_trial(mu):
    energy = lambda t: -(2 + v_d*t*t)**2 / (4*(1 + t*t)*(1 + t*t - 2*mu*t))
    best = minimize_scalar(energy, bounds=(0, 1), method='bounded',
                           options={'xatol': 1e-10})
    return best.fun, best.x


# ---------- full Hamiltonian, even parity ----------
even = (0, 2)
T = assemble(even, unit4, p_power(2))
P = assemble(even, Lam, p_power(2))
V = assemble(even, unit4, coulomb)
Lam_full = assemble(even, Lam, p_power(0))
energy_of = lambda mu: lowest(T - mu*P + V)[0][0]
E_zero = energy_of(0.0)
assert abs(E_zero + 1) < 1e-4                 # finite Gaussian basis

table = []
for mu in (0.2, 0.4, 0.6, 0.8):
    row = (mu, energy_of(mu), two_state(mu), scaled_trial(mu)[0], -1/(1 - mu))
    assert row[4] < row[1] < row[3] < row[2] < -1
    table.append(row)
curve = np.array([E_zero] + [row[1] for row in table])
assert np.all(np.diff(curve) < 0) and np.all(np.diff(curve, 2) < 0)
assert abs(energy_of(-0.4) - table[1][1]) < 1e-8

# ---------- second-order coefficient ----------
coefficient = lambda mu: (E_zero - energy_of(mu)) / mu**2
c2_numeric = (4*coefficient(0.05) - coefficient(0.1)) / 3
c2_formula = 35/6 - np.pi**2/2
assert abs(c2_numeric - c2_formula) < 2e-3    # basis and mu^4 remainder
for n in range(3, 8):
    S = lambda r: r**2 * np.exp(-r) * eval_genlaguerre(n - 3, 5, 2*r)
    norm_S = quad(lambda r: r * S(r)**2, 0, 60, limit=200)[0]
    source = quad(lambda r: 2*(r*r + r)*np.exp(-r) * S(r), 0, 60, limit=200)[0]
    assert abs(source**2/norm_S - 36*n/((n*n - 4)*(n*n - 1))) < 1e-7
n_all = np.arange(3.0, 20001.0)
c2_sum = np.sum(18*n_all/((n_all**2 - 4)*(n_all**2 - 1)*(n_all - 1)))
assert abs(c2_sum - c2_formula) < 1e-8

# ---------- germanium-like example, rough typical parameters ----------
g1, g2, g3, eps, split_off = 13.4, 4.2, 5.7, 16.0, 290.0
bond_nm, doping_cm3, temperature = 0.245, 1e14, 10.0
mu = (4*g2 + 6*g3) / (5*g1)
Ry = 1e3 * const.value('Rydberg constant times hc in eV') / (g1 * eps**2)
a_nm = 1e9 * const.value('Bohr radius') * eps * g1
H = T - mu*P + V
levels, states = lowest(H, 5)
E = levels[0]
assert levels[3] - levels[0] < 1e-7 and levels[4] - levels[3] > 0.05
n_s = 4 * n_rad
E_s_only = lowest(H[:n_s, :n_s])[0][0]
assert abs(E_s_only - E_zero) < 1e-9
psi = states[:, 0]
expect = lambda A: np.vdot(psi, A @ psi).real
kin, coup, pot = expect(T), -mu*expect(P), expect(V)
assert abs(2*(kin + coup) + pot) < 5e-3       # virial, finite basis
slope = (energy_of(mu + 1e-3) - energy_of(mu - 1e-3)) / 2e-3
assert abs(slope + expect(P)) < 1e-3 and expect(P) > 0
d_weight = np.sum(np.abs(psi[n_s:])**2)
heavy = (1 + expect(Lam_full)) / 2
heavy_s = (1 + np.trace(mean_Lam).real/4) / 2
assert heavy > 0.5
E_trial, t_best = scaled_trial(mu)
k_best = (2 + v_d*t_best**2) / (2*(1 + t_best**2 - 2*mu*t_best))
free_min = minimize(lambda z: (z[0]**2*kin_a*(1 + z[1]**2 - 2*mu*z[1])
                               - 2*z[0]*(1 + inv_r_d*z[1]**2))/(1 + z[1]**2),
                    [1.0, 0.3], method='Nelder-Mead',
                    options={'xatol': 1e-8, 'fatol': 1e-11})
assert abs(free_min.fun - E_trial) < 1e-5 and E < E_trial
heavy_trial = (1 + t_best)**2 / (2*(1 + t_best**2))

odd = (1, 3)
E_odd = lowest(assemble(odd, unit4 - mu*Lam, p_power(2))
               + assemble(odd, unit4, coulomb))[0][0]
assert E_odd > E

# ---------- neglected: cubic warping ----------
cubic = np.zeros_like(Lam)
for i in range(3):
    cubic += 2*g2/g1 * (n_vec[i]**2)[:, None, None] * (J[i] @ J[i] - 1.25*one4)
    for k in range(i):
        pair = J[i] @ J[k] + J[k] @ J[i]
        cubic += 2*g3/g1 * (n_vec[i]*n_vec[k])[:, None, None] * pair
assert np.abs(np.einsum('p,pij->ij', weight, cubic)).max() < 1e-12
wide = (0, 2, 4)
E_cubic = lowest(assemble(wide, unit4 - cubic, p_power(2))
                 + assemble(wide, unit4, coulomb))[0][0]
assert E_cubic < E + 1e-8

# ---------- neglected: split-off band, orbital spin 1 times spin 1/2 ----------
orb = np.array([np.kron(m, np.eye(2)) for m in spin_matrices(1)])
half = np.array([np.kron(np.eye(3), m) for m in spin_matrices(0.5)])
n_orb = np.einsum('cp,cij->pij', n_vec, orb)
unit6 = np.broadcast_to(np.eye(6), n_orb.shape)
Lam6 = 3 * n_orb @ n_orb - 2*unit6
so_matrix = (np.eye(6) - 2*sum(orb[i] @ half[i] for i in range(3))) / 3
so_points = np.broadcast_to(so_matrix, n_orb.shape)
H6 = assemble(even, unit6 - mu*Lam6, p_power(2)) + assemble(even, unit6, coulomb)
SO = assemble(even, so_points, identity_radial)
E_six = lowest(H6 + split_off/Ry * SO)[0][0]
E_six_far = lowest(H6 + 1e8 * SO)[0][0]
assert abs(E_six_far - E) < 2e-3 and E_six < E

# ---------- neglected: central cell, neighbours; also the hole's size ----------


def radial_density(r):
    total, start = np.zeros_like(r), 0
    for L in even:
        size = 4*(2*L + 1)*n_rad
        coeff = psi[start:start + size].reshape(-1, n_rad) @ ortho[L]
        prim = norm_r[L][:, None] * r**L * np.exp(-expo[:, None]*r**2)
        total += np.sum(np.abs(coeff @ prim)**2, axis=0)
        start += size
    return total


r_grid = np.linspace(0, 40, 8001)
rho = radial_density(r_grid)
assert abs(simpson(rho*r_grid**2, x=r_grid) - 1) < 1e-4
mean_r = simpson(rho*r_grid**3, x=r_grid)
r_core = np.linspace(0, bond_nm/a_nm, 801)
core = -2*(eps - 1)*simpson(radial_density(r_core)*r_core, x=r_core)
spacing_nm = 1e7 * (3/(4*np.pi*doping_cm3))**(1/3)
neighbour = 2*Ry*a_nm/spacing_nm
kT = 1e3 * const.k * temperature / const.e

# ---------- output ----------
print(f"largest element of angular mean of Lam = {np.abs(mean_Lam).max():.1e}")
print(f"<1/r> of d partner = {inv_r_formula:.5f} 1/a* (1s: 1)")
print(f"energy of d partner 17-24 ln2 = {E_d:.5f} Ry*")
print(f"mu^2 coefficient: formula {c2_formula:.5f}, numerical {c2_numeric:.5f}")
print(f"mu^2 coefficient of two-state trial = {1/(1 + E_d):.5f}")
print(f"numerical E at mu=0 = {E_zero:.6f} Ry*")
print("mu | numerical E | two-state | scaled trial | lower bound (Ry*)")
for row in table:
    print("%.1f | %.4f | %.4f | %.4f | %.4f" % row)
print("Germanium-like acceptor, rough parameters:")
print(f"gamma1, gamma2, gamma3 = {g1}, {g2}, {g3}; eps = {eps}")
print(f"mu = {mu:.4f}")
print(f"heavy mass = {1/(g1*(1 - mu)):.3f} m0, light = {1/(g1*(1 + mu)):.4f} m0")
print(f"Ry* = {Ry:.3f} meV, a* = {a_nm:.2f} nm")
print(f"s-only energy = {E_s_only:.4f} Ry*")
print(f"two-state trial energy = {two_state(mu):.4f} Ry*")
print(f"scaled trial energy = {E_trial:.4f} Ry* = {E_trial*Ry:.2f} meV")
print(f"trial mixing t = {t_best:.4f}, momentum scale k = {k_best:.4f}")
print(f"trial heavy fraction = {heavy_trial:.4f}")
print(f"numerical ground energy = {E:.4f} Ry* = {E*Ry:.2f} meV")
print(f"second-order estimate = {-1 - c2_formula*mu**2:.4f} Ry*")
print(f"heavy-hole lower bound = {-1/(1 - mu):.4f} Ry*")
print(f"<p^2> = {kin:.4f} Ry*")
print(f"<-mu p^2 Lam> = {coup:.4f} Ry*")
print(f"<-2/r> = {pot:.4f} Ry*")
print(f"d weight = {d_weight:.4f}")
print(f"heavy fraction = {heavy:.4f} (pure s: {heavy_s:.4f})")
print(f"dE/dmu = {slope:.4f} Ry*, -<p^2 Lam> = {-expect(P):.4f} Ry*")
print(f"lowest odd-parity level = {E_odd:.4f} Ry*")
print(f"mean radius = {mean_r*a_nm:.2f} nm (1s of mass m0/gamma1: {1.5*a_nm:.2f} nm)")
print("Neglected effects:")
print(f"cubic warping shift (L up to 4) = {(E_cubic - E)*Ry:.3f} meV")
print(f"split-off energy = {split_off:.0f} meV, shift = {(E_six - E)*Ry:.3f} meV")
print(f"first-order mean (not the level shift) of abrupt unscreened well inside {bond_nm} nm = {core*Ry:.3f} meV")
print(f"doping = {doping_cm3:.0e} cm^-3, sphere radius = {spacing_nm:.0f} nm")
print(f"neighbour Coulomb energy = {neighbour:.3f} meV")
print(f"kT at {temperature:.0f} K = {kT:.3f} meV")
print("all assertions hold")
```

Printed output:

```
largest element of angular mean of Lam = 3.6e-16
<1/r> of d partner = 0.31777 1/a* (1s: 1)
energy of d partner 17-24 ln2 = 0.36447 Ry*
mu^2 coefficient: formula 0.89853, numerical 0.89850
mu^2 coefficient of two-state trial = 0.73289
numerical E at mu=0 = -0.999999 Ry*
mu | numerical E | two-state | scaled trial | lower bound (Ry*)
0.2 | -1.0374 | -1.0287 | -1.0307 | -1.2500
0.4 | -1.1708 | -1.1086 | -1.1426 | -1.6667
0.6 | -1.5029 | -1.2263 | -1.4364 | -2.5000
0.8 | -2.5802 | -1.3692 | -2.4568 | -5.0000
Germanium-like acceptor, rough parameters:
gamma1, gamma2, gamma3 = 13.4, 4.2, 5.7; eps = 16.0
mu = 0.7612
heavy mass = 0.312 m0, light = 0.0424 m0
Ry* = 3.966 meV, a* = 11.35 nm
s-only energy = -1.0000 Ry*
two-state trial energy = -1.3399 Ry*
scaled trial energy = -2.1160 Ry* = -8.39 meV
trial mixing t = 0.7275, momentum scale k = 2.7700
trial heavy fraction = 0.9757
numerical ground energy = -2.2264 Ry* = -8.83 meV
second-order estimate = -1.5206 Ry*
heavy-hole lower bound = -4.1875 Ry*
<p^2> = 8.0246 Ry*
<-mu p^2 Lam> = -5.7982 Ry*
<-2/r> = -4.4527 Ry*
d weight = 0.2675
heavy fraction = 0.9165 (pure s: 0.5000)
dE/dmu = -7.6174 Ry*, -<p^2 Lam> = -7.6173 Ry*
lowest odd-parity level = -0.9594 Ry*
mean radius = 8.40 nm (1s of mass m0/gamma1: 17.02 nm)
Neglected effects:
cubic warping shift (L up to 4) = -0.468 meV
split-off energy = 290 meV, shift = -0.159 meV
first-order mean (not the level shift) of abrupt unscreened well inside 0.245 nm = -1.387 meV
doping = 1e+14 cm^-3, sphere radius = 134 nm
neighbour Coulomb energy = 0.673 meV
kT at 10 K = 0.862 meV
all assertions hold
```
